\section*{Generalized mode following: local convergence to saddle points of chosen index, part 1}

(Sections cited here and not found follow in the second part.)

\subsection{The form of the update}

A mean-field excited state is a stationary point $x^*$ of the energy $E(x)$ with respect to the non-redundant orbital rotations $x$, and it is in general a saddle point. Let $g$ be the gradient and $H$ the Hessian at the current point, with eigenvalues $\lambda_1\le\dots\le\lambda_d$ and orthonormal eigenvectors $v_i$. The index of a stationary point is its number of negative $\lambda_i$. An update direction $F$ is sought that is built from $g$ and $H$ alone and is linear in $g$, so that $F=-A(H)g$.

Mixing the occupied or the virtual orbitals among themselves changes the orthonormal frame in which $g$ and $H$ are written without changing the state. These mixings form only a subgroup of the orthogonal maps of the tangent space. We impose the stronger requirement that $F$ single out no frame at all, that is, covariance under every orthogonal change of frame, $A(OHO^T)=O\,A(H)\,O^T$. Take $O=I-2v_iv_i^T$, which flips the sign of $v_i$ and leaves $H$ unchanged. Then $A=OAO^T$, so for $j\neq i$
\begin{equation}
v_j^TAv_i=(O^Tv_j)^TA\,(O^Tv_i)=-v_j^TAv_i=0 .
\end{equation}
The matrix $A$ is diagonal in the eigenbasis of $H$, and
\begin{equation}
F=-\sum_i\phi_i\,v_i\,c_i,\qquad c_i=v_i^Tg .
\end{equation}
With $x$ in rad and $E$ in hartree ($E_h$), $g$ has the unit $E_h/\mathrm{rad}$ and $\lambda_i$ the unit $E_h/\mathrm{rad}^2$. In the flow $\dot x=F$ with dimensionless $\phi_i$ the time has the unit $\mathrm{rad}^2/E_h$, and the only rates available near $x^*$ are the curvatures. There $c_i\approx\lambda_i\xi_i$ for a displacement $\xi$, so $\dot\xi_i=-\phi_i\lambda_i\xi_i$, and attraction needs $\phi_i\lambda_i>0$ for all $i$.

The choice $\phi_i=\operatorname{sign}\lambda_i$ meets this at every nondegenerate stationary point, as does Newton's $\phi_i=1/\lambda_i$, so neither selects an index. To select an index we let $\phi_i$ depend only on the rank $i$ of the eigenvalue and not on its sign. This is a choice: rules that also test the number of negative eigenvalues are possible. If in addition $|F|=|g|$ is demanded for all $g$, then $\phi_i=\pm1$, and attraction at index $n$ fixes $\phi_i=s_i$ with $s_i=-1$ for $i\le n$ and $s_i=+1$ for $i>n$. This is generalized mode following:
\begin{equation}
\dot x=F_n=-R_n\,g,\qquad R_n=I-2P_n,\qquad P_n=\sum_{i=1}^n v_iv_i^T .
\label{eq:flow}
\end{equation}
For $n=0$ it is steepest descent and for $n=d$ steepest ascent. Because $P_n^2=P_n=P_n^T$,
\begin{equation}
R_n^2=I-4P_n+4P_n^2=I,
\end{equation}
so $R_n$ is an orthogonal reflection, $|F_n|=|g|$, and $F_n=0$ exactly where $g=0$. The modification creates no spurious fixed points and removes none; it changes only their stability.

\subsection{Gradient and Hessian on the orbital manifold}

The orbitals are real. The states form a $d$-dimensional manifold embedded in a Euclidean space, and $\Pi(x)$ is the orthogonal projector on its tangent space. With $D_v$ the derivative along the tangent vector $v$ and $\nabla$ the gradient in the embedding space,
\begin{equation}
g=\Pi\nabla E,\qquad Hv=\Pi D_vg .
\label{eq:gH}
\end{equation}
For tangent $u$ and $v$, the product rule gives
\begin{equation}
u^THv=u^T(\nabla^2E)\,v+u^T(D_v\Pi)\nabla E .
\label{eq:Hsplit}
\end{equation}
The first term is symmetric in $u,v$. For the second, let $\chi(\xi)$ be a coordinate map. Differentiating $\Pi\,\partial_i\chi=\partial_i\chi$ gives $(\partial_j\Pi)\,\partial_i\chi=(I-\Pi)\,\partial_i\partial_j\chi$, which is symmetric in $i,j$, and $D_v\Pi$ is a symmetric matrix, so $u^T(D_v\Pi)\nabla E=[(D_v\Pi)u]^T\nabla E$ is symmetric too. Hence $H$ is symmetric at every point, stationary or not, and so is the matrix $\Pi D(\cdot)$ of any gradient field.

The example uses two electrons of opposite spin in unrestricted Hartree--Fock theory. In an orthonormal basis of $K$ functions the orbitals are unit vectors $a,b$, the manifold is a product of two spheres, $d=2(K-1)$, and
\begin{equation}
E=a^Tha+b^Thb+\sum_{pqrs}(pq|rs)\,a_pa_qb_rb_s+V_{nn}.
\end{equation}
Define $f^a_{pq}=h_{pq}+\sum_{rs}(pq|rs)b_rb_s$ and $\varepsilon_a=a^Tf^aa$, and likewise for $b$. The energy is quadratic in $a$, so $\nabla_aE=2f^aa$ and $\nabla_a^2E=2f^a$. With $\Pi_a=I-aa^T$,
\begin{equation}
g_a=2(f^a-\varepsilon_a)\,a .
\end{equation}
Since $D_v\Pi_a=-va^T-av^T$ and $u^Ta=0$, the second term of \eqref{eq:Hsplit} is $-(u^Tv)\,a^T\nabla_aE=-2\varepsilon_a\,u^Tv$. The mixed derivative has one factor of 2 from each spin, by the symmetry of $(pq|rs)$ within each index pair. On the tangent space,
\begin{equation}
H_{aa}=2(f^a-\varepsilon_a),\qquad (H_{ab})_{pq}=4\sum_{rs}(pr|qs)\,a_rb_s .
\label{eq:Hblocks}
\end{equation}
A finite step $u$ tangent at $a$ is taken by the rotation $e^\kappa$ with $\kappa=ua^T-au^T$. From $\kappa a=u$ and $\kappa u=-|u|^2a$ the series sums to
\begin{equation}
\exp_a(u)=e^{\kappa}a=a\cos|u|+\frac{u}{|u|}\sin|u| ,
\label{eq:exp}
\end{equation}
a great circle of length $|u|$. Distances are geodesic angles, added in quadrature over the two spins. For many electrons the spheres become manifolds of density matrices and the step is $e^\kappa$ with $\kappa$ confined to the occupied--virtual block; the proofs use only \eqref{eq:gH} and the symmetry of $H$.

\subsection{Smoothness of the projector}

Assume $E$ has continuous fourth derivatives and let $\gamma=\lambda_{n+1}-\lambda_n>0$ at a point $x_0$. Write $H$ as a $d\times d$ matrix in a smoothly varying orthonormal tangent frame. Let $\Gamma$ be a counterclockwise contour that encloses $\lambda_1,\dots,\lambda_n$ and crosses the real axis in the gap. From $(z-H)^{-1}=\sum_iv_iv_i^T/(z-\lambda_i)$ and the residue theorem,
\begin{equation}
P_n=\frac{1}{2\pi i}\oint_\Gamma(z-H)^{-1}dz .
\end{equation}
Eigenvalues move by at most $\|\delta H\|$ (Weyl's inequality), so the same contour serves in a neighbourhood of $x_0$, where the integrand is as smooth as $H$. Using $\delta(z-H)^{-1}=(z-H)^{-1}\delta H(z-H)^{-1}$, the element $(i,j)$ of $\delta P_n$ carries the integral of $1/[(z-\lambda_i)(z-\lambda_j)]$. With both poles outside it vanishes. With both inside, the two residues cancel, and a double pole has zero residue. With $\lambda_i$ inside and $\lambda_j$ outside the residue is $1/(\lambda_i-\lambda_j)$. Therefore
\begin{equation}
\delta P_n=\sum_{i\le n<j}\frac{v_j^T\delta H\,v_i}{\lambda_i-\lambda_j}\,\bigl(v_iv_j^T+v_jv_i^T\bigr),\qquad\|\delta P_n\|\le\frac{\|\delta H\|_F}{\gamma}.
\label{eq:dP}
\end{equation}
Only denominators across the gap occur. Degeneracies among the lowest $n$ eigenvalues, which make single eigenvectors ill defined, do not affect $F_n$. At a nondegenerate index-$n$ point, $\lambda_n<0<\lambda_{n+1}$ supplies the gap automatically.

\subsection{Linear stability at a stationary point of any index}

Differentiating $F_n=-g+2P_ng$ and projecting gives the Jacobian
\begin{equation}
Jv=\Pi D_vF_n=-R_nHv+2\,\Pi(D_vP_n)\,g .
\label{eq:J}
\end{equation}
At a stationary point with $\gamma>0$ the last term vanishes, because $g=0$ and $DP_n$ is bounded by \eqref{eq:dP}. This $J$ is the linearization of the flow in coordinates: if $\chi(0)=x^*$ and $T=\partial\chi(0)$ is an orthonormal frame, then $\dot\xi=G(\xi)$ with $\partial\chi(\xi)\,G(\xi)=F_n(\chi(\xi))$, and differentiating at $\xi=0$, where $G=0$, leaves $T\,\partial G=DF_n\,T$. Since $R_nv_i=s_iv_i$,
\begin{equation}
J^*=-R_nH=-\sum_is_i\lambda_i\,v_iv_i^T .
\label{eq:rates}
\end{equation}
The rates are $+\lambda_i$ for $i\le n$ and $-\lambda_i$ for $i>n$. Let the point be nondegenerate (no $\lambda_i=0$) with index $m$.

If $m=n$, then $s_i\lambda_i=|\lambda_i|$ for all $i$ and $J^*=-|H|$, where $|H|=\sum_i|\lambda_i|v_iv_i^T=R_nH$ is positive definite. If $m<n$, the modes $i=m+1,\dots,n$ have $\lambda_i>0$ and are inverted, so their rates are positive, while all others are negative. If $m>n$, the modes $i=n+1,\dots,m$ have $\lambda_i<0$ and are not inverted, so their rates $-\lambda_i$ are positive. In both cases there are exactly $|m-n|$ unstable directions.

That such a point repels in the nonlinear flow follows from one quadratic form. Split $\xi=\xi_++\xi_-$ into the parts with positive and negative rates, set $V=\tfrac12|\xi_+|^2-\tfrac12|\xi_-|^2$ and $\mu_*=\min_i|\lambda_i|$, and write $\dot\xi=J^*\xi+\eta$ with $|\eta|\le C|\xi|^2$. Then
\begin{equation}
\dot V=\xi_+^TJ^*\xi_+-\xi_-^TJ^*\xi_-+(\xi_+-\xi_-)^T\eta\ \ge\ \mu_*|\xi|^2-C|\xi|^3 .
\end{equation}
For $|\xi|<\mu_*/2C$ this is at least $\tfrac12\mu_*|\xi|^2\ge\mu_*V$. Any start with $V>0$, however close to $x^*$, has $V$ growing exponentially until it leaves that ball. Such starts exist whenever $m\ne n$, so among nondegenerate stationary points with $\gamma>0$ only those of index $n$ can attract a neighbourhood.

\subsection{A Lyapunov function and an explicit basin}

The energy cannot monitor the flow, because
\begin{equation}
\dot E=g^TF_n=\sum_{i\le n}c_i^2-\sum_{i>n}c_i^2
\label{eq:Edot}
\end{equation}
has either sign. Nor is $F_n$ in general the gradient of some other function in this metric. A gradient field has a symmetric Jacobian; in \eqref{eq:J} the term $R_nH$ is symmetric, but nothing makes the last term symmetric once $g\neq0$, and one point with $J\ne J^T$ settles the matter (the example contains one). A line search on $E$ therefore has no basis for $0<n<d$.

The squared gradient $W=\tfrac12|g|^2$ does serve. Since $g$ is tangent, $g^TD_vg=g^T\Pi D_vg=g^THv$, and with $v=F_n$
\begin{equation}
\dot W=-g^THR_n\,g=-\sum_is_i\lambda_ic_i^2 .
\label{eq:lyap}
\end{equation}
No derivative of $P_n$ enters, so \eqref{eq:lyap} is exact wherever $F_n$ is defined. Where the Hessian has index $n$ and $|\lambda_i|\ge\mu$,
\begin{equation}
\dot W=-g^T|H|g\le-2\mu W .
\label{eq:decay}
\end{equation}
Where the index differs from $n$, the $|m-n|$ mismatched modes contribute positive terms, and $W$ can grow.

\paragraph{Theorem.} Let $g(x^*)=0$, and on the ball $B_r$ of geodesic radius $r$ about $x^*$ let $H$ have index $n$ with $\mu\le|\lambda_i|\le L$, $\mu>0$. Every start at distance $d_0<r\mu/(\mu+L)$ stays in $B_r$ and converges to $x^*$, with
\begin{equation}
|g(t)|\le|g_0|e^{-\mu t},\qquad \operatorname{dist}(x(t),x^*)\le\frac{|g(t)|}{\mu},\qquad |E(t)-E^*|\le\frac{|g(t)|^2}{2\mu}.
\label{eq:thm}
\end{equation}

\paragraph{Proof.} On $B_r$ the gap is at least $2\mu$, so $F_n$ is smooth and solutions are unique and continuous in their start.

First, $|g_0|\le Ld_0$. Along the shortest geodesic from $x^*$ to $x_0$, which lies in $B_r$ and has unit velocity $u$, $d|g|^2/ds=2g^THu\le2L|g|$. For $w=(|g|^2+\epsilon^2)^{1/2}$ this gives $dw/ds\le L|g|/w\le L$, so $w(d_0)\le\epsilon+Ld_0$, and $\epsilon\to0$ gives the bound.

Second, the path is trapped. While it is in $B_r$, \eqref{eq:decay} says $d(We^{2\mu t})/dt\le0$, which is the first inequality of \eqref{eq:thm}. The length travelled is $\int|F_n|dt=\int|g|dt\le|g_0|/\mu$. At a first exit time the distance from $x^*$ would equal $r$, but it is at most
\begin{equation}
d_0+\frac{|g_0|}{\mu}\le d_0\,\frac{\mu+L}{\mu}<r ,
\label{eq:trap}
\end{equation}
so there is no exit.

Third, the limit exists and is $x^*$. The length remaining after time $t$ is at most $|g(t)|/\mu$, which tends to zero, so $x(t)$ converges to a point $x_\infty$ inside $B_r$ with $g(x_\infty)=0$. The estimate $\operatorname{dist}(x(t),x_\infty)\le Lr\,e^{-\mu t}/\mu$ is uniform in the start, so the map $x_0\mapsto x_\infty$ is a uniform limit of continuous maps and is continuous. Its values are stationary points with invertible $H$, which are isolated by the inverse function theorem. A continuous map from the connected ball of starts into a discrete set is constant, and it sends $x^*$ to $x^*$. The remaining length then gives the second inequality. By \eqref{eq:Edot}, $|\dot E|\le|g|^2$, and $\int_t^\infty|g(t)|^2e^{-2\mu(t'-t)}dt'=|g(t)|^2/2\mu$ gives the third. $\square$

For a point known to lie within the radius $r\mu/(\mu+L)$ of $x^*$, the second and third inequalities, taken at $t=0$, convert a convergence threshold on $|g|$ into error bounds on the orbitals and on the energy, relative to the exact stationary point in the same basis.

\subsection{Finite steps and preconditioning}

The iteration is $x_{k+1}=\exp_{x_k}(\alpha F_n(x_k))$. By \eqref{eq:exp} the step equals $x_k+\alpha F_n+O(|\alpha F_n|^2)$, and $F_n=O(|\xi|)$, so
\begin{equation}
\xi_{k+1}=(I+\alpha J^*)\,\xi_k+O(|\xi_k|^2).
\end{equation}
At an index-$n$ point the matrix is symmetric with eigenvalues $1-\alpha|\lambda_i|$, and its norm is
\begin{equation}
\rho(\alpha)=\max\bigl(|1-\alpha\mu_*|,\ |1-\alpha L_*|\bigr),
\end{equation}
with $\mu_*$ and $L_*$ the smallest and largest $|\lambda_i|$ at $x^*$. If $\rho<1$, then $|\xi_{k+1}|\le(\rho+C|\xi_k|)|\xi_k|$ contracts for small $|\xi_0|$. The condition $-1<1-\alpha|\lambda_i|<1$ for all $i$ is $0<\alpha<\alpha_c=2/L_*$; beyond $\alpha_c$ the stiffest mode grows with alternating sign. As $1-\alpha\mu_*$ falls and $\alpha L_*-1$ rises with $\alpha$, the minimum of $\rho$ lies where they are equal:
\begin{equation}
\alpha_{\rm opt}=\frac{2}{\mu_*+L_*},\qquad\rho_{\rm opt}=\frac{L_*-\mu_*}{L_*+\mu_*}.
\end{equation}
At a point of the wrong index the mismatched modes have multipliers $1+\alpha|\lambda_i|>1$ for every $\alpha>0$.

Let $M(x)$ be a smooth symmetric positive definite preconditioner and $\dot x=MF_n$. The derivative of $M$ multiplies $F_n(x^*)=0$, so the Jacobian is $-M|H|$. The similarity
\begin{equation}
M^{-1/2}\,(M|H|)\,M^{1/2}=M^{1/2}|H|M^{1/2}
\end{equation}
shows that $M|H|$ has real positive eigenvalues. Preconditioning before the reflection is equally stable: from $H=R_n|H|$, $R_nMH=(R_nMR_n)|H|$, and $R_nMR_n$ is positive definite. The limiting choice $M=|H|^{-1}=H^{-1}R_n$ gives $MF_n=-H^{-1}g$ inside the index-$n$ region, the Newton step. These statements are local; the sign of $\dot W$ in \eqref{eq:decay} is not guaranteed for general $M$.

With exact Hessian modes, the flow converges exponentially to a nondegenerate index-$n$ point from an explicit ball around it, and the finite-step iteration converges locally for $0<\alpha<2/L_*$. What remains is the effect of inexact modes, the practical algorithm and its conditions of failure, and a worked example on stretched H$_2$.
